# Anisotropy Gap and Ordering Temperature of a Two-Dimensional Honeycomb Ferromagnet: a program that tests the result

```python
# RESULT UNDER TEST
# Honeycomb ferromagnet, each bond counted once:
#   H = -J sum S_i.S_j - lam sum Sz_i Sz_j,   magnon gap Delta = 3 lam S.
# Without a gap the thermal spin-wave loss grows as log(size); with a gap the
# random-phase (Tyablikov) ordering temperature is, for Delta << J S,
#   kB Tc = 4 pi J S (S+1) / (3 sqrt(3) log(12 J S / Delta)).
# Symbols: w = magnon energy divided by S, W = average of 1/w over the zone
# and both branches, m = moment per site, phi = average Bose occupation.
# Energies and kB*T are in meV; kelvin conversion uses scipy.constants.
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import brentq

S, J, lam = 1.5, 2.0, 0.1
gap = 3 * lam * S
KELVIN = 1e-3 * constants.e / constants.k      # kelvin per meV
M = np.arange(S, -S - 0.5, -1.0)               # site quantum numbers


def structure_factor(L):
    t = 2 * np.pi * np.arange(L) / L
    a, b = t[:, None], t[None, :]
    g2 = 3 + 2 * np.cos(a) + 2 * np.cos(b) + 2 * np.cos(a - b)
    return np.sqrt(np.maximum(g2, 0))


def branches(L, anis):
    g = structure_factor(L)
    return np.array([3 * (J + anis) - J * g, 3 * (J + anis) + J * g])


def bose(x):
    return 1 / np.expm1(x)


def log_tc(delta):
    return 4*np.pi*J*S*(S+1) / (3*np.sqrt(3)*np.log(12*J*S/delta))


# --- spin matrices, bond ground state, exact one-magnon energies ---
sz = np.diag(M)
sp = np.diag(np.sqrt(S*(S+1) - M[1:]*(M[1:]+1)), 1)
sm = sp.T
one = np.eye(len(M))
bond = (-J/2*(np.kron(sp, sm) + np.kron(sm, sp))
        - (J+lam)*np.kron(sz, sz))
assert abs(np.linalg.eigvalsh(bond)[0] + (J+lam)*S**2) < 1e-10
spi = np.kron(sp, one)
commutator = spi @ bond - bond @ spi
expected = -J*np.kron(sz, sp) + (J+lam)*np.kron(sp, sz)
assert np.allclose(commutator, expected, atol=1e-10)

n_sites, dim = 8, len(M)


def site_operator(mat, i):
    left = sparse.identity(dim**i, format="csr")
    right = sparse.identity(dim**(n_sites-1-i), format="csr")
    inner = sparse.kron(left, sparse.csr_matrix(mat), format="csr")
    return sparse.kron(inner, right, format="csr")


Z = [site_operator(sz, i) for i in range(n_sites)]
P = [site_operator(sp, i) for i in range(n_sites)]
H = sparse.csr_matrix((dim**n_sites, dim**n_sites))
for x in range(2):
    for y in range(2):
        i = 2*(2*x + y)
        for u, v in ((x, y), ((x-1) % 2, y), (x, (y-1) % 2)):
            j = 2*(2*u + v) + 1
            flip = P[i] @ P[j].T
            H = H - J/2*(flip + flip.T) - (J+lam)*(Z[i] @ Z[j])
idx = [dim**(n_sites-1-i) for i in range(n_sites)]
block = H[idx][:, idx].toarray()
magnons = np.linalg.eigvalsh(block) - H[0, 0]
assert np.allclose(magnons, np.sort(S*branches(2, lam).ravel()), atol=1e-8)
assert abs(magnons[0] - gap) < 1e-8

# --- logarithmic divergence without a gap, convergence with a gap ---
T_test = 4.0


def gapless_loss(L):
    eps = S*branches(L, 0.0).reshape(2, -1)
    return (bose(eps[0, 1:]/T_test).sum()
            + bose(eps[1]/T_test).sum()) / (2*L*L)


loss300, loss600 = gapless_loss(300), gapless_loss(600)
growth = np.sqrt(3)*T_test*np.log(2)/(2*np.pi*J*S)
assert abs((loss600 - loss300)/growth - 1) < 1e-3
gapped = [bose(S*branches(L, lam)/T_test).mean() for L in (60, 120)]
assert abs(gapped[1] - gapped[0]) < 1e-9
T_low, gap_low = 0.1, 0.02
lattice_low = bose(S*branches(500, gap_low/(3*S))/T_low).mean()
continuum_low = (-np.sqrt(3)*T_low/(4*np.pi*J*S)
                 * np.log(-np.expm1(-gap_low/T_low)))
assert abs(continuum_low/lattice_low - 1) < 0.02   # quartic dispersion

# --- inverse-energy average: sum, single integral, logarithm ---
w = branches(80, lam)
W = np.mean(1/w)
h = 3 + 3*lam/J


def integrand(x):
    c = np.cos(x)
    return 1/np.sqrt((h*h - 3 - 2*c)**2 - 8*(1+c))


W_integral = h/(np.pi*J)*quad(integrand, 0, np.pi, epsabs=1e-12)[0]
assert abs(W_integral/W - 1) < 1e-9
W_log = np.sqrt(3)/(4*np.pi*J)*np.log(12*J*S/gap)
table = []
for factor in (1.0, 0.1, 0.01):
    W_f = np.mean(1/branches(600, lam*factor))
    table.append((gap*factor, S*(S+1)/(3*W_f), log_tc(gap*factor)))
errors = [abs(row[2]/row[1] - 1) for row in table]
assert errors[0] < 0.05 and errors[2] < 2e-3
assert errors[2] < errors[1] < errors[0]

# --- site populations and the full self-consistency equation ---


def site_moment(x):
    weight = np.exp(x*(M - S))
    return np.dot(M, weight)/weight.sum()


rng = np.random.default_rng(7)
phi_test = 0.8
p = ((1+phi_test)/phi_test)**M
rho = np.diag(p/p.sum())
f = np.diag(rng.normal(size=dim))
B = f @ sm
assert abs(np.trace(rho @ B @ sp)
           - phi_test*np.trace(rho @ (sp @ B - B @ sp))) < 1e-10


def mismatch(m, T):
    phi = bose(m*w/T).mean()
    return site_moment(np.log1p(1/phi)) - m


Tc = S*(S+1)/(3*W)
Tc_numeric = brentq(lambda T: mismatch(1e-3, T), 0.1, 20)
assert abs(Tc_numeric/Tc - 1) < 1e-5
T_mf = S*(S+1)*(J+lam)
T_mf_numeric = brentq(
    lambda T: site_moment(3*(J+lam)*1e-3/T) - 1e-3, 0.1, 30)
assert abs(T_mf_numeric/T_mf - 1) < 1e-5 and Tc < T_mf
T_linear = brentq(lambda T: bose(S*w/T).mean() - S, 0.5, 50)
assert T_linear > T_mf
curve = [(tk, brentq(lambda m: mismatch(m, tk/KELVIN), 1e-3, S))
         for tk in (10, 20, 30, 40)]
assert all(a[1] > b[1] for a, b in zip(curve, curve[1:]))

# --- classical unit-vector simulation, exact heat-bath updates ---


def heat_bath(field, beta):
    strength = np.sqrt((field**2).sum(axis=0))
    axis = field/strength
    k = beta*strength
    e2 = np.exp(-2*k)
    c = 1 + np.log(e2 + rng.random(k.shape)*(1-e2))/k
    c = np.clip(c, -1, 1)
    r = rng.normal(size=field.shape)
    r -= (r*axis).sum(axis=0)*axis
    r /= np.sqrt((r**2).sum(axis=0))
    return c*axis + np.sqrt(1-c*c)*r


def simulate(L, temperatures, copies=3, sweeps=2000, skip=500):
    beta = 1/np.repeat(temperatures, copies)[:, None, None]
    a = np.zeros((3, len(beta), L, L))
    a[2] = 1
    b = a.copy()
    total = np.zeros(len(beta))
    for step in range(sweeps):
        field = b + np.roll(b, 1, 2) + np.roll(b, 1, 3)
        field[2] *= 1 + lam/J
        a = heat_bath(field, beta)
        field = a + np.roll(a, -1, 2) + np.roll(a, -1, 3)
        field[2] *= 1 + lam/J
        b = heat_bath(field, beta)
        if step >= skip:
            total += abs((a[2] + b[2]).mean(axis=(1, 2)))/2
    return (total/(sweeps-skip)).reshape(-1, copies).mean(axis=1)


fractions = np.array([0.5, 0.75, 1.0, 1.5])
classical_tc = 1/(3*J*W)                      # unit vectors, unit exchange
small = simulate(12, fractions*classical_tc)
large = simulate(24, fractions*classical_tc)
assert large[0] > 0.6 and large[0]/small[0] > 0.9
assert large[3]/small[3] < 0.7               # disorder: moment falls with L

print(f"Spin S = {S:.1f}")
print(f"Exchange J = {J:.2f} meV; anisotropy lambda = {lam:.2f} meV")
print(f"Magnon gap Delta = {gap:.3f} meV")
print(f"Top of magnon spectrum = {S*w.max():.2f} meV")
print(f"Temperature per energy = {KELVIN:.4f} K/meV")
print(f"Gapless test kB*T = {T_test:.2f} meV")
print(f"Gapless loss per site, L=300: {loss300:.4f}")
print(f"Gapless loss per site, L=600: {loss600:.4f}")
print(f"Increase from sums: {loss600-loss300:.5f}")
print(f"Increase from log formula: {growth:.5f}")
print(f"Gapped loss per site, same kB*T: {gapped[1]:.4f}")
print(f"Low-T test: kB*T = {T_low:.2f} meV, gap = {gap_low:.2f} meV")
print(f"  loss, lattice = {lattice_low:.6f}")
print(f"  loss, continuum = {continuum_low:.6f}")
print(f"12 J S / Delta = {12*J*S/gap:.2f}")
print(f"ln(12 J S / Delta) = {np.log(12*J*S/gap):.4f}")
print(f"W, lattice sum = {W:.5f} 1/meV")
print(f"W, logarithm = {W_log:.5f} 1/meV")
print(f"Tc, RPA lattice = {Tc:.3f} meV = {Tc*KELVIN:.1f} K")
print(f"Tc, log formula = {log_tc(gap):.3f} meV"
      f" = {log_tc(gap)*KELVIN:.1f} K")
print(f"Tc, RPA equation solved at m=0.001: {Tc_numeric:.3f} meV")
print(f"Mean-field Tc = {T_mf:.3f} meV = {T_mf*KELVIN:.1f} K")
print(f"Linear loss equals S at {T_linear:.3f} meV"
      f" = {T_linear*KELVIN:.1f} K")
for delta, exact_sum, formula in table:
    print(f"Gap {delta:.4f} meV: Tc lattice {exact_sum*KELVIN:.1f} K,"
          f" log {formula*KELVIN:.1f} K")
for tk, moment in curve:
    print(f"RPA moment m at {tk} K = {moment:.3f} (spin units)")
print("Classical simulation, mean |mz| per unit vector:")
for frac, m12, m24 in zip(fractions, small, large):
    print(f"  T/Tc(RPA) = {frac:.2f}: L=12 {m12:.3f}, L=24 {m24:.3f},"
          f" ratio {m24/m12:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Spin S = 1.5
Exchange J = 2.00 meV; anisotropy lambda = 0.10 meV
Magnon gap Delta = 0.450 meV
Top of magnon spectrum = 18.45 meV
Temperature per energy = 11.6045 K/meV
Gapless test kB*T = 4.00 meV
Gapless loss per site, L=300: 1.9165
Gapless loss per site, L=600: 2.1712
Increase from sums: 0.25477
Increase from log formula: 0.25477
Gapped loss per site, same kB*T: 0.4628
Low-T test: kB*T = 0.10 meV, gap = 0.02 meV
  loss, lattice = 0.007875
  loss, continuum = 0.007846
12 J S / Delta = 80.00
ln(12 J S / Delta) = 4.3820
W, lattice sum = 0.29717 1/meV
W, logarithm = 0.30199 1/meV
Tc, RPA lattice = 4.206 meV = 48.8 K
Tc, log formula = 4.139 meV = 48.0 K
Tc, RPA equation solved at m=0.001: 4.206 meV
Mean-field Tc = 7.875 meV = 91.4 K
Linear loss equals S at 9.697 meV = 112.5 K
Gap 0.4500 meV: Tc lattice 48.8 K, log 48.0 K
Gap 0.0450 meV: Tc lattice 31.5 K, log 31.5 K
Gap 0.0045 meV: Tc lattice 23.4 K, log 23.4 K
RPA moment m at 10 K = 1.461 (spin units)
RPA moment m at 20 K = 1.351 (spin units)
RPA moment m at 30 K = 1.164 (spin units)
RPA moment m at 40 K = 0.847 (spin units)
Classical simulation, mean |mz| per unit vector:
  T/Tc(RPA) = 0.50: L=12 0.805, L=24 0.803, ratio 1.00
  T/Tc(RPA) = 0.75: L=12 0.647, L=24 0.649, ratio 1.00
  T/Tc(RPA) = 1.00: L=12 0.194, L=24 0.089, ratio 0.46
  T/Tc(RPA) = 1.50: L=12 0.068, L=24 0.033, ratio 0.49
ALL CHECKS PASSED
```
